# Tien–Gordon tunnel current and its classical low-frequency limit

## The decision

A leakage or programming calculation for a thin oxide with ripple on its gate needs a mean current. There are two candidates: average the static current–voltage curve over the voltage waveform, or sum copies of that curve displaced by whole photon energies and weighted by squared Bessel functions. The choice depends on how much the static curve bends over one photon voltage $u=\hbar\omega/e$. If the current is close to exponential over the voltages reached, with logarithmic slope $k$ in 1/V, waveform averaging suffices when $ku\ll1$ and, for a ripple of amplitude $V_a$, also $kV_a(ku)^2/24\ll1$. A curve with peaks, steps or oscillations needs a further check, even where $k$ is small. Smoothness on the scale of $u$ is sufficient. Peaks or oscillations narrower than $u$ stay resolved by the sidebands at any ripple amplitude, whereas an isolated step is averaged out once $V_a\gg u$, slowly if it lies near $V_0\pm V_a$. For the 2 nm oxide treated below, at 10 GHz, the two prescriptions differ by about one part in $10^{10}$.

## Model and conventions

The emitter is electrode L and the collector is electrode R. Take $e>0$ and let positive voltage raise the emitter's electron energy. Current $I$ is positive when electrons leave the emitter. The voltage is

$$V(t)=V_0+V_a\cos\omega t,\qquad a=\frac{eV_a}{\hbar\omega}=\frac{V_a}{u}.$$

The Hamiltonian is $H_L+H_R+eV(t)N_L+H_T$, where $N_L$ counts electrons in the emitter and $H_T$ transfers an electron between state $k$ in L and state $q$ in R with matrix element $T_{kq}$. Four assumptions enter:

1. The driven potential is uniform inside the emitter.
2. The occupations $f_k$ and $f_q$ belong to the labelled states and do not follow the ripple.
3. $T_{kq}$ does not depend on the voltage.
4. Tunnelling is treated to lowest order in $H_T$, between continua of states.

If both electrodes oscillate, the difference of their phases enters the transfer amplitude, so $V(t)$ is the difference of their potentials.

## From a phase to displaced copies

Because $N_L$ commutes with $H_L$, the drive does not mix emitter states. State $k$ evolves with the factor

$$\exp\left[-\frac{i}{\hbar}\int_0^t\!(E_k+eV(t'))dt'\right]
=e^{-i(E_k+eV_0)t/\hbar}\,e^{-ia\sin\omega t}.$$

The last factor is periodic, with the Fourier series

$$e^{-ia\sin\omega t}=\sum_{n=-\infty}^{\infty}J_n(a)e^{-in\omega t}.$$

The state therefore has components at energies $E_k+eV_0+n\hbar\omega$, with amplitudes $J_n(a)$. First-order perturbation theory gives the amplitude for reaching $q$:

$$c_q(t)=-\frac{i}{\hbar}T_{kq}\sum_nJ_n(a)\int_0^t e^{i\Delta_nt'}dt',$$

$$\Delta_n=\frac{E_q-E_k-eV_0}{\hbar}-n\omega.$$

The transition rate is $d|c_q|^2/dt=2\,\mathrm{Re}(c_q^*\dot c_q)$. In $c_q^*$ substitute $t'=t-s$, which gives

$$\int_0^te^{-i\Delta_nt'}dt'=e^{-i\Delta_nt}\int_0^te^{i\Delta_ns}ds.$$

Since $\Delta_m-\Delta_n=(n-m)\omega$, the rate becomes

$$\frac{2|T_{kq}|^2}{\hbar^2}\,\mathrm{Re}\sum_{n,m}J_nJ_m\,
e^{i(n-m)\omega t}\int_0^te^{i\Delta_ns}ds.$$

After summation over the continua, the $s$ integral settles to a constant once the switch-on transient has decayed. A period average then removes the terms with $n\ne m$. For $n=m$, twice the real part of the integral tends to $2\pi\delta(\Delta_n)$. With $\delta(\Delta_n)=\hbar\,\delta(\hbar\Delta_n)$, the mean rate is

$$\Gamma_{k\to q}=\frac{2\pi}{\hbar}|T_{kq}|^2\sum_nJ_n^2(a)\,
\delta(E_q-E_k-eV_0-n\hbar\omega).$$

The reverse transition has the complex-conjugate integral and hence the same rate. Pauli blocking combines the two directions as $f_k(1-f_q)-f_q(1-f_k)=f_k-f_q$. Without ripple, the same steps give

$$I_{dc}(V)=\frac{2\pi e}{\hbar}\sum_{kq}|T_{kq}|^2(f_k-f_q)\,\delta(E_q-E_k-eV),$$

with spin included in the state sum. Comparing the delta functions gives the Tien–Gordon result:

$$\boxed{I(V_0,V_a)=\sum_{n=-\infty}^{\infty}J_n^2(a)\,
I_{dc}\!\left(V_0+\frac{n\hbar\omega}{e}\right).}$$

The occupations do not acquire an extra shift. They remain attached to $k$ and $q$, which is why the whole static curve is displaced, including its thermal factors.

## Weights and the classical average

To sum the weights, define $g(\theta)=e^{-ia\sin\theta}=\sum_nJ_ne^{-in\theta}$. Orthogonality of the Fourier terms gives

$$\sum_nJ_n^2e^{inx}=\frac1{2\pi}\int_0^{2\pi}g(\theta-x)g^*(\theta)\,d\theta.$$

The exponent in the integrand is $ia[\sin\theta-\sin(\theta-x)]=2ia\sin(x/2)\cos(\theta-x/2)$. Since the mean of $e^{iz\cos\theta}$ over a cycle is $J_0(z)$,

$$\sum_nJ_n^2(a)e^{inx}=J_0\!\left(2a\sin\frac x2\right).$$

At $x=0$ the weights sum to one. They form a probability distribution for the discrete voltage displacement $nu$. Now let $\omega\to0$ with $V_a$ held fixed, so $u\to0$ and $a\to\infty$. For a Fourier component $e^{i\kappa V}$ put $x=\kappa u$:

$$2a\sin\frac{\kappa u}{2}
=\kappa V_a\frac{\sin(\kappa u/2)}{\kappa u/2}\to\kappa V_a.$$

The limit $J_0(\kappa V_a)$ is the cycle average of $e^{i\kappa V_a\cos\theta}$. Convergence of these characteristic functions implies convergence of the averages of bounded continuous functions.

A growing current curve also needs control of distant sidebands. The bound $|J_n(a)|\le(a/2)^{|n|}/|n|!$, with $|n|!\ge(|n|/2.72)^{|n|}$ (2.72 standing for the base of natural logarithms), gives $J_n^2\le4^{-|n|}$ when $|n|u\ge2.72V_a$. Multiplication by a growth $e^{c|n|u}$ leaves a geometric tail that starts at an order tending to infinity, so its sum vanishes as $u\to0$. Hence, for continuous $I_{dc}$ growing at most exponentially,

$$\boxed{I\to I_{cl}(V_0,V_a)=\frac1{2\pi}\int_0^{2\pi}
I_{dc}(V_0+V_a\cos\theta)\,d\theta.}$$

With $v=V_a\cos\theta$, the two halves of the cycle contribute equally and $|dv|=\sqrt{V_a^2-v^2}\,d\theta$. The voltage density is therefore $1/[\pi\sqrt{V_a^2-v^2}]$. The turning points carry large weight because the waveform spends more time near them.

## The first quantum correction

For a smooth curve, expand the argument found above:

$$2a\sin\frac{\kappa u}{2}=\kappa V_a-\frac{\kappa^3V_au^2}{24}+O(u^4).$$

Because $J_0'=-J_1$, the characteristic function changes by $+\kappa^3V_au^2J_1(\kappa V_a)/24$. On the classical average of $e^{i\kappa V}$, the derivative $\partial/\partial V_a$ produces $-\kappa J_1(\kappa V_a)$ and $\partial^2/\partial V_0^2$ produces $-\kappa^2$. Their product supplies the required $\kappa^3J_1$, so by superposition

$$I-I_{cl}=\frac{u^2V_a}{24}\,
\frac{\partial^2}{\partial V_0^2}\frac{\partial I_{cl}}{\partial V_a}+O(u^4).$$

The small-ripple limit offers a separate check. For $a\ll1$, $J_0^2\simeq1-a^2/2$ and $J_{\pm1}^2\simeq a^2/4$. The sum becomes

$$I\simeq I_{dc}(V_0)+\frac{V_a^2}{4}\,
\frac{I_{dc}(V_0+u)-2I_{dc}(V_0)+I_{dc}(V_0-u)}{u^2}.$$

Classical rectification uses the second derivative; the quantum formula replaces it by a finite difference over the photon voltage. Expanding gives $(V_a^2/4)[I_{dc}''+u^2I_{dc}''''/12]$. The general correction agrees: to order $V_a^2$, $I_{cl}=I_{dc}+V_a^2I_{dc}''/4$, so its formula yields $u^2V_a^2I_{dc}''''/48$.

For $I_{dc}=I_0e^{kV}$, write $\mathcal I_0$ for the modified Bessel function. Setting $x=-iku$ in the sum rule gives

$$I=I_0e^{kV_0}\,\mathcal I_0\!\left(2a\sinh\frac{ku}{2}\right),\qquad
I_{cl}=I_0e^{kV_0}\,\mathcal I_0(kV_a).$$

For small $ku$ the two arguments differ by about $kV_a(ku)^2/24$, which also bounds the fractional difference of the currents at this order. So $ku$ must be small, and smaller still when $kV_a$ is large. A large $a$ alone does not guarantee classical behaviour: a feature of the static curve narrower than $u$ can still be resolved by the discrete sidebands. For a linear curve the sum returns $I_{dc}(V_0)$, since $J_n^2=J_{-n}^2$ cancels the displacements.

## A test without Bessel functions

Two tight-binding chains of 120 sites each were joined by a coupling of 0.02, in units where the hopping and $\hbar$ are one. The left chain was half filled at thermal energy 0.05; the right chain was empty, with its band between 1 and 5. The left potential was driven at $\omega=1.2$, and the Schrödinger equation was propagated in time. The charge lost between periods 8 and 20 gave the mean rate, after the initial transient and before reflections from the chain ends returned.

At low temperature the static current starts near a left-chain shift of 1. With $V_0=0.1$ and $V_a=0.75$, the potential peaks at 0.85 and the classical average is nearly zero. One photon reaches $0.1+1.2=1.3$, which opens the channel. The propagated rate divided by the squared coupling was 0.00762; the Bessel sum gave 0.00765 and the classical average 0.00003.

With $V_0=1.5$ and $V_a=2.4$, propagation gave 0.3802, the Bessel sum 0.3811 and the classical average 0.3843. This second case exercises several sidebands but separates the two prescriptions weakly. Both propagated rates, and a static one, met the required 1% agreement with the sum.

## Where a real barrier departs from the model

In an oxide the voltage also tilts the barrier, so assumption 3 fails. Inserting the complete static curve into the Bessel sum is then an additional approximation at finite frequency.

The classical limit has separate support. For slow, smooth driving and a short memory time, expand the instantaneous current as

$$I(t)=I_{dc}(V)+A(V)\dot V+B(V)\dot V^2+C(V)\ddot V+\cdots.$$

The $A$ term is a total time derivative and averages to zero. Integration by parts turns the mean of $C\ddot V$ into that of $-C'\dot V^2$. The first surviving correction is thus of order $\omega^2$, and the static curve in the leading term may include barrier tilt.

The barrier traversal time sets a scale for this correction. Let $\Phi$ be the barrier above the emitter Fermi level, $d$ its thickness and $m_{ox}$ its effective mass. For energy $E$ measured from that level,

$$\kappa_b(x)=\frac{\sqrt{2m_{ox}(\Phi-E-eVx/d)}}{\hbar},\qquad
\tau=\int_0^d\frac{m_{ox}}{\hbar\kappa_b}dx.$$

The WKB transmission is $D=\exp(-2\int_0^d\kappa_b\,dx)$. Differentiating at fixed $E$ gives

$$\frac{\hbar}{e}\frac{\partial\ln D}{\partial V}
=2\int_0^d\frac{x}{d}\,\frac{m_{ox}}{\hbar\kappa_b}\,dx.$$

The barrier's contribution to $ku$ is therefore $\omega$ times a weighted traversal time. The Tien–Gordon correction and the omitted barrier dynamics share the order $(\omega\tau)^2$, so the former should not be presented alone as a prediction for a tilted barrier.

## A 2 nm tunnel oxide

The example is a SiO$_2$ test capacitor with metal-like electrodes: thickness 2.0 nm, barrier 3.1 eV, oxide mass 0.4 free-electron masses, temperature 300 K, static drop 1.5 V and ripple amplitude 0.3 V.

The static current density counts incident electrons, two spins per state. With $v_xdk_x=dE/\hbar$ and transverse energy $\epsilon$, where $d^2k_\perp=(2\pi m_0/\hbar^2)d\epsilon$, integration over $\epsilon$ gives

$$J=\frac{em_0k_BT}{2\pi^2\hbar^3}\int dE\,D(E,V)
\ln\frac{1+e^{-E/k_BT}}{1+e^{-(E+eV)/k_BT}}.$$

Here $D$ is assumed to depend on the normal energy $E$ alone, and the emitter band starts 5 eV below its Fermi level. If transverse momentum is conserved, the lighter oxide mass raises the effective barrier by $(m_0/m_{ox}-1)\epsilon$. For a transmission exponential in $E$ at low temperature, this would multiply the current by about $m_{ox}/m_0=0.4$; the numbers below leave it out. For a nonzero drop, the trapezoidal WKB integral is

$$\int\kappa_b\,dx=\frac{2d\sqrt{2m_{ox}}}{3\hbar eV}
\left[(\Phi-E)^{3/2}-(\Phi-E-eV)_+^{3/2}\right],$$

where the subscript plus replaces a negative value by zero.

The static current density is 2.66 A/cm$^2$ and the waveform average is 2.94 A/cm$^2$, a rise of 10.3%. The small-ripple estimate $V_a^2J''/4$ gives 10.0%. At 10 GHz, $u=0.0414$ meV expressed as photon energy and $a\simeq7250$; thousands of sidebands combine into a classical average.

At 30 THz the photon energy is 0.1241 eV and $a=2.418$. Equal weights allow positive and negative orders to be paired:

| Order | $J_n^2$ | Sum of the two $J_{dc}$ (A/cm$^2$) | Contribution (A/cm$^2$) |
|---|---|---|---|
| ±1 | 0.26654 | 2.0682 + 3.4385 | 1.468 |
| ±2 | 0.18822 | 1.6113 + 4.4615 | 1.143 |
| ±3 | 0.04057 | 1.2573 + 5.8185 | 0.287 |
| ±4 | 0.00435 | 0.9809 + 7.6319 | 0.037 |

These contributions total 2.935 A/cm$^2$; higher orders bring the full sum to 2.939. The undisplaced copy has weight 0.00005, because $a$ lies close to the first zero of $J_0$. Its near absence does not suppress the current, since the displaced copies carry the probability.

The fractional excess over the classical average is $8.5\times10^{-5}$ at 10 THz, $7.7\times10^{-4}$ at 30 THz and $9.0\times10^{-3}$ at 100 THz. The leading correction predicts $8.5\times10^{-5}$, $7.6\times10^{-4}$ and $8.5\times10^{-3}$. The growing mismatch at the highest frequency marks the limit of the $u^2$ expansion. At 10 GHz the leading correction is $8.5\times10^{-11}$. Displaced copies above 2 V, where the field exceeds the rough breakdown scale of 10 MV/cm, supply about 5% of the excess at 10 THz. At 30 and 100 THz their contribution is larger than the net excess itself, so those two values describe the model curve, not a measurable oxide current.

## Reading the example as a device

A roughly 2 nm oxide is in the regime of thin SONOS tunnel oxides. A SONOS cell, however, has a silicon emitter and a nitride trapping layer where this capacitor has metal-like electrodes. The barrier and mass are rough typical values. Memory waveforms are far slower than 10 GHz, so for this model their ripple is a classical rectification problem. The terahertz cases illustrate the formula and do not describe cell operation.

Changing one assumption at a time, with voltage and thickness fixed, shows how uncertain the absolute current is. An emitter band 0.1 eV deep, a rough stand-in for degenerate silicon, multiplies the static current by 0.076 and changes the classical rise to 12.6%. Velocity mismatch at abrupt faces multiplies the current by 3.7 and gives a 9.8% rise. Raising the temperature to 358 K multiplies it by 1.01, with a 10.3% rise. Trap-assisted leakage and the charging of the nitride are absent.

The image-force line in the numerical output, a factor of 296 and a rise of 14.4%, needs a correction. It used the lowering

$$1.15\,\frac{e^2\ln2}{8\pi\epsilon d}\,\frac{d^2}{x(d-x)},$$

where $\epsilon$ now denotes the optical permittivity, taken as $2.15\,\epsilon_0$. At mid-gap the alternating image charges lie at distances $nd$ on both sides; including the factor one-half for induced charge, the lowering there is $e^2\ln2/(4\pi\epsilon d)$. The formula used is 2.3 times this value. Near one face it is $2.3\ln2\simeq1.6$ times the single-plane result $e^2/(16\pi\epsilon x)$. The factor 296 is therefore an overestimate. With the complete series of image charges, the same WKB calculation gives a factor of about 31 and a rise of 12.8%; with the static permittivity $3.9\,\epsilon_0$ in place of the optical one, these become about 8 and 12.1%. The absolute current is thus very sensitive to the barrier profile, while the relative rise changes much less.

The peak field is 9.0 MV/cm, close to the rough breakdown scale of 10 MV/cm, so the chosen bias is a severe stress. The traversal time is 1.4 fs, giving $\omega\tau=8.9\times10^{-5}$ at 10 GHz but 0.89 at 100 THz. At the latter frequency the fixed-matrix-element model is not justified for this barrier.

The external circuit fails earlier. With capacitance $C=1.73$ µF/cm$^2$ and a rough series resistance $R=10^{-7}$ Ω cm$^2$, $\omega RC$ is 0.011 at 10 GHz and 1.1 at 1 THz. For a series $RC$ circuit, the junction receives a fraction $1/\sqrt{1+(\omega RC)^2}$ of the applied ripple, so $V_a$ must mean the amplitude at the oxide. The displacement current at 10 GHz has amplitude $3.3\times10^4$ A/cm$^2$, far above the tunnel current. It averages to zero over a period for a fixed capacitance, but a time-resolved measurement must separate it.

## Implementation

For slow ripple, evaluate

$$I_{cl}\simeq\frac1N\sum_{j=0}^{N-1}
I_{dc}\!\left(V_0+V_a\cos\frac{2\pi(j+1/2)}N\right).$$

In the oxide example, results with $N=32$ and $N=64$ agreed to a relative $10^{-10}$. A curve with a sharp threshold needs its own convergence study.

For the Bessel sum, the calculations above retained $|n|\le a+12a^{1/3}+12$, rounded upward. Check that the retained weights sum to one, then increase the cutoff until the current itself is stable; a steeply rising curve gives distant sidebands more influence than their probability suggests. The static curve must cover each retained voltage, including reversed bias. Extrapolating a measured curve beyond breakdown would give those terms no physical basis.

If the static curve is smooth on the scale of $u$, both over the waveform and for several photon voltages beyond it, use the leading quantum correction as a screening number. A narrow peak or step reached only by a sideband can leave this number near zero, so such a curve needs the smoothness check first. For a smooth curve, if the correction is negligible and $\omega\tau\ll1$, take the waveform average. If it matters for a bias-tilted barrier, solve the time-dependent barrier problem. The Bessel sum is the appropriate replacement when the matrix elements are insensitive to the drive.

## Calculated quantities

```
Chains: rate / coupling^2 (hopping = hbar = 1), drive frequency 1.2
 static: V0=1.8 Va=0.0 propagated 0.28016 Bessel sum 0.28027 classical 0.28027
 below threshold: V0=0.1 Va=0.75 propagated 0.00762 Bessel sum 0.00765 classical 0.00003
 strong drive: V0=1.5 Va=2.4 propagated 0.38017 Bessel sum 0.38113 classical 0.38428
Oxide example
 thickness 2.0 nm, barrier 3.1 eV, oxide mass 0.4 m0, 300 K
 V0 1.5 V, Va 0.3 V, emitter Fermi depth 5.0 eV
 static current 2.6618 A/cm2
 d ln J/dV 2.048 1/V
 classical average 2.9364 A/cm2
 classical rise over static 10.32 %
 small-ripple estimate Va^2 J''/4: 9.97 %
Sidebands at 30 THz: photon 0.1241 eV, a = 2.418
 n=-4 V=1.0037 V weight 0.00435 J_dc 0.9809 A/cm2
 n=-3 V=1.1278 V weight 0.04057 J_dc 1.2573 A/cm2
 n=-2 V=1.2519 V weight 0.18822 J_dc 1.6113 A/cm2
 n=-1 V=1.3759 V weight 0.26654 J_dc 2.0682 A/cm2
 n=+0 V=1.5000 V weight 0.00005 J_dc 2.6618 A/cm2
 n=+1 V=1.6241 V weight 0.26654 J_dc 3.4385 A/cm2
 n=+2 V=1.7481 V weight 0.18822 J_dc 4.4615 A/cm2
 n=+3 V=1.8722 V weight 0.04057 J_dc 5.8185 A/cm2
 n=+4 V=1.9963 V weight 0.00435 J_dc 7.6319 A/cm2
Frequency scan (excess = Bessel sum / classical average - 1)
 0.01 THz: photon 0.04136 meV, a 7254, sum 2.9364 A/cm2
   excess below 1e-8, leading term 8.494e-11, w*tau 8.86e-05, w*R*C 1.08e-02
 1 THz: photon 4.136 meV, a 72.54, sum 2.9364 A/cm2
   excess 8.481e-07, leading term 8.494e-07, w*tau 8.86e-03, w*R*C 1.08e+00
 10 THz: photon 41.36 meV, a 7.254, sum 2.9367 A/cm2
   excess 8.486e-05, leading term 8.494e-05, w*tau 8.86e-02, w*R*C 1.08e+01
 30 THz: photon 124.1 meV, a 2.418, sum 2.9387 A/cm2
   excess 7.672e-04, leading term 7.645e-04, w*tau 2.66e-01, w*R*C 3.25e+01
 100 THz: photon 413.6 meV, a 0.7254, sum 2.9629 A/cm2
   excess 9.000e-03, leading term 8.494e-03, w*tau 8.86e-01, w*R*C 1.08e+02
Neglected effects
 peak field 9.00 MV/cm; rough breakdown 10 MV/cm
 traversal time 1.410 fs; barrier slope*hbar/e 1.487 fs
 displacement amplitude at 10 GHz 3.255e+04 A/cm2
 rough series resistance 1e-07 ohm cm2, capacitance 1.727 uF/cm2
 image force: static current x 296.359, classical rise 14.35 %
 WKB prefactor: static current x 3.717, classical rise 9.76 %
 emitter band only 0.1 eV deep: static current x 0.076, classical rise 12.61 %
 358 K: static current x 1.008, classical rise 10.34 %
```
